\section*{Exact Bounded Updates for Trap Occupations over Twenty Decades of Rates}

\section{One trap that can only fill}

Take an empty trap that captures an electron at the constant rate $c$ and never emits. The probability $f$ that it is filled grows at the capture rate times the probability that it is still empty:
\begin{equation}
\frac{df}{dt}=c(1-f),\qquad f(0)=0 .
\end{equation}
The empty probability $1-f$ therefore decays exponentially, and $f(h)=1-e^{-ch}$ after a time $h$. For $ch=3$ this is $0.95$. One explicit Euler step gives $f=ch=3$, which is not a probability. The fault lies in extrapolating the initial slope over a time in which the trap has nearly filled.

A population of traps in an insulator makes this acute. Tunnelling rates fall exponentially with distance, so several nanometres can separate a trap that responds in a picosecond from one that needs years. A step suited to the slow trap is enormous for the fast one. The remedy is to use the exponential solution as the step.

\section{The update and its derivation}

Let the trap be empty or hold one electron. With capture rate $c\ge0$ and emission rate $e\ge0$, both in s$^{-1}$, gain minus loss gives
\begin{equation}
\frac{df}{dt}=c(1-f)-ef=c-kf,\qquad k=c+e. \label{rate}
\end{equation}
Suppose that $c$ and $e$ are constant during a step $h\ge0$ and do not depend on $f$. For $k>0$ define $p=c/k$, the occupation at which gain and loss balance. Since $c=kp$ and $p$ is constant,
\begin{equation}
\frac{d(f-p)}{dt}=-k(f-p).
\end{equation}
Multiplication by $e^{kt}$ turns this into $d[e^{kt}(f-p)]/dt=0$. Integration over the step gives $f'-p=(f-p)e^{-kh}$, where $f'$ is the new occupation. Adding $p$ and collecting terms,
\begin{align}
f'&=p+(f-p)e^{-kh}\notag\\
&=f+(p-f)(1-e^{-kh})\notag\\
&=f+(p-f)w,\qquad w=1-e^{-kh}. \label{update}
\end{align}
If $k=0$, both rates vanish and $f'=f$.

This is the exact solution for any step length. Two steps $h_1$ and $h_2$ with the same rates multiply $f-p$ by $e^{-kh_1}e^{-kh_2}=e^{-k(h_1+h_2)}$, as one long step does. Time points are then needed only where the rates change or output is wanted.

The limits are physical. For $kh\ll1$, $w\simeq kh$ and $f'\simeq f+h(c-kf)$, the Euler step. For $kh\gg1$, $w\to1$ and $f'\to p$: a fast trap reaches its balance and forgets its past.

\section{Why every step stays between zero and one}

Rewrite (\ref{update}) as
\begin{equation}
f'=(1-w)f+wp. \label{convex}
\end{equation}
Because $kh\ge0$, $0\le w\le1$. Because $0\le c\le c+e$, $0\le p\le1$. The new occupation is thus a weighted mean of two numbers in $[0,1]$, with nonnegative weights that add to one, and lies in $[0,1]$ itself. If the initial occupation is in the interval, induction carries the result through every later step, even if the rates and step lengths change from step to step.

The difference between two solutions with the same rates obeys $f'_1-f'_2=e^{-kh}(f_1-f_2)$. An error already present is therefore never amplified.

\subsection{The same bound in floating point}

Rounding could still push a result just above one. It does not in binary64 arithmetic with rounding to nearest, provided that $c+e$ does not overflow and the library function $\mathrm{expm1}(-y)=e^{-y}-1$ returns values in $[-1,0]$ for $y\ge0$. Let $\mathrm{fl}$ denote rounding. It is monotone: if $a\le b$, then $\mathrm{fl}(a)\le\mathrm{fl}(b)$.

Since $c+e\ge c$, the rounded sum is at least $c$, and the computed $p$ is at most one. The computed $w$ is in $[0,1]$ by assumption. Let $d=\mathrm{fl}(p-f)$. From $-f\le p-f\le1-f$ and monotonicity,
\begin{equation}
-f\le d\le \mathrm{fl}(1-f).
\end{equation}
The rounded product $m=\mathrm{fl}(dw)$ lies between $0$ and $d$, so it obeys the same two bounds. The lower one gives $f+m\ge0$, and the rounded sum is nonnegative.

For the upper bound, $1-f$ lies in $[0,1]$, where the rounding error is at most $2^{-54}$. Hence
\begin{equation}
f+m\le f+(1-f)+2^{-54}=1+2^{-54}.
\end{equation}
The next representable number above one is $1+2^{-52}$, and the midpoint between them is $1+2^{-53}$. The sum lies below that midpoint and rounds to at most one. No clipping is needed.

\section{Pseudocode and cost}

\begin{verbatim}
for each interval h with constant rates:
    for each trap i:
        k = c[i] + e[i]
        if k > 0:
            p = c[i] / k
            w = -expm1(-k*h)
            f[i] = f[i] + (p - f[i])*w
    store output if wanted
\end{verbatim}

For $M$ traps and $S$ intervals the work is proportional to $MS$, with one division and one exponential function per trap and interval. The memory is proportional to $M$ if only the current state is kept. When the same rates and step recur, $p$ and $w$ can be stored and reused. No linear system is solved, since the traps are independent at given rates.

\section{What other schemes require}

The schemes below are affine in $f$. Their output stays in $[0,1]$ for every allowed $f$ if and only if it does so for $f=0$ and $f=1$.

Explicit Euler, $f'=f+h(c-kf)$, maps $0$ to $hc$ and $1$ to $1-he$. It is bounded for all $f$ if and only if
\begin{equation}
h\max(c,e)\le1 .
\end{equation}

Crank--Nicolson averages the old and new slopes:
\begin{align}
f'-f&=\tfrac h2(c-kf)+\tfrac h2(c-kf'),\notag\\
f'&=\frac{(1-kh/2)f+ch}{1+kh/2}.
\end{align}
At $f=0$, the condition $f'\le1$ reads $ch\le1+(c+e)h/2$, or $(c-e)h\le2$. At $f=1$ the numerator is $1+(c-e)h/2$, and $f'\ge0$ requires $(e-c)h\le2$. The other two inequalities hold for any $h$. Together,
\begin{equation}
h|c-e|\le2 .
\end{equation}
Its freedom from growing errors does not make it bounded.

Backward Euler gives
\begin{equation}
f'=\frac{f+ch}{1+kh}=\frac{1}{1+kh}f+\frac{kh}{1+kh}p,
\end{equation}
again a weighted mean, so it is bounded for every step. It is not exact: a full trap with $p=0$ and $kh=1$ is left at $0.50$ instead of $e^{-1}=0.37$.

\section{Rates that change during a step}

For a ramp, a simple choice is to freeze the rates at $t+\theta h$, with $0\le\theta\le1$. The proof of boundedness is unaffected, but exactness is lost. Write $g=c-kf$ and $g_t=\dot c-\dot kf$, evaluated at the start of the step. The true solution has $\ddot f=g_t-kg$, so
\begin{equation}
f(t+h)=f+hg+\tfrac{h^2}{2}(g_t-kg)+O(h^3).
\end{equation}
Freezing replaces $g$ by $g+\theta hg_t$ and removes the time dependence within the step:
\begin{equation}
f'_\theta=f+h(g+\theta hg_t)-\tfrac{h^2}{2}kg+O(h^3).
\end{equation}
Subtraction leaves
\begin{equation}
f(t+h)-f'_\theta=h^2\left(\tfrac12-\theta\right)g_t+O(h^3).
\end{equation}
About $1/h$ such errors accumulate without amplification. Start-of-step rates are first order and midpoint rates second order, for smooth rates and $kh\ll1$.

The ranking changes for $kh\gg1$. The frozen result is then $p(t+\theta h)$. To find the true one, put $f=p+\delta$ in (\ref{rate}): $\dot\delta=-k\delta-\dot p$. After the initial transient, with slowly varying $\dot p/k$, $\delta\simeq-\dot p/k$. Midpoint freezing is therefore late by half a step, an error of about $h\dot p/2$, while end-of-step freezing misses only the small lag $\dot p/k$.

An example in dimensionless time has $c=s(2+\sin t)$, $e=s(1+\tfrac12\cos2t)$, $f(0)=0.1$ and $0\le t\le2$. Errors are the largest absolute differences at 100 equally spaced times from a finely stepped numerical integration. For $s=1$, halving $h$ from $0.02$ to $0.01$ divides the error by $2.01$ for start-of-step rates and by $4.00$ for midpoint rates. For $s=10^6$ and $h=0.02$, the error is $2.5\times10^{-3}$ with midpoint rates and $6.7\times10^{-8}$ with end-of-step rates. A population that spans both regimes needs steps short enough to resolve the change of $p$, or a choice of $\theta$ for each trap.

If the trapped charge alters the field, the rates depend on $f$. Rates taken from the old state keep each step bounded, but the coupled solution is then only approximate and the step must resolve the change of field.

\section{Dispersive emission from a band of depths}

Let the exchange rate fall with depth $x$ as $k(x)=k_0e^{-2\kappa x}$ for $0\le x\le X$. Start with all traps full and let the balance occupation $p$ be the same at every depth. From (\ref{update}), $1-f=(1-p)(1-e^{-kt})$. The emptied thickness is
\begin{equation}
L(t)=(1-p)\int_0^X\left[1-e^{-k(x)t}\right]dx .
\end{equation}
Substitute $z=k(x)t$, for which $dx=-dz/(2\kappa z)$. The minus sign reverses the limits:
\begin{align}
L&=\frac{1-p}{2\kappa}\int_{k(X)t}^{k_0t}\frac{1-e^{-z}}{z}\,dz\notag\\
&=\frac{1-p}{2\kappa}\left[\mathrm{Ein}(k_0t)-\mathrm{Ein}(k(X)t)\right],
\end{align}
where $\mathrm{Ein}(z)=\int_0^z(1-e^{-u})\,du/u=E_1(z)+\ln z+\gamma$, $E_1(z)=\int_z^\infty e^{-u}du/u$ and $\gamma=0.577$ is Euler's constant.

For $k_0t\ll1$, $\mathrm{Ein}(z)\simeq z$ and the loss is linear in time. For $k(X)t\gg1$, $L\to(1-p)X$ and the band has reached balance. Between these cutoffs $E_1(k_0t)$ and $\mathrm{Ein}(k(X)t)$ are negligible, so
\begin{equation}
L(t)\simeq\frac{1-p}{2\kappa}\left[\ln(k_0t)+\gamma\right]. \label{log}
\end{equation}
Each trap relaxes exponentially, but the population empties by equal thicknesses per decade of time.

\section{Worked example: traps beside a metal gate}

\subsection{Rates}

Consider electron traps in a 20 nm HfO$_2$ film next to a TiN gate at 300 K, where $k_BT=0.02585$ eV. The chosen parameters are rough: tunnelling mass $0.20\,m_0$, trap depth $E_d=1.8$ eV below the oxide conduction band, trap level $0.20$ eV above the gate Fermi level at zero field, $k_0=10^{12}$ s$^{-1}$, trap density $N=5\times10^{18}$ cm$^{-3}$ and relative permittivity 20. At zero field
\begin{equation}
2\kappa=\frac{2\sqrt{2mE_d}}{\hbar}=6.148\ \mathrm{nm}^{-1}.
\end{equation}
Twenty decades of rate need $X=20\ln10/(2\kappa)=7.49$ nm, from $10^{12}$ to $10^{-8}$ s$^{-1}$.

A negative gate writes the traps for 1 s at $F=2$ MV/cm, or $0.2$ V/nm. The level relative to the gate Fermi level becomes $\Delta=0.20\ \mathrm{eV}-qFx$, with $q$ the elementary charge. Electrons tunnel elastically to and from metal states of occupation $P=1/(1+e^{\Delta/k_BT})$, so $c=kP$ and $e=k(1-P)$; spin degeneracy is left out. The barrier at $x'$ seen from the trap energy is $E_d+qF(x-x')$, and
\begin{align}
I&=\int_0^x\sqrt{E_d+qF(x-x')}\,dx'\notag\\
&=\frac{2}{3qF}\left[(E_d+qFx)^{3/2}-E_d^{3/2}\right],\\
k&=k_0\exp\left(-\frac{2\sqrt{2m}}{\hbar}I\right).
\end{align}

At $x=4$ nm, $I=(2/0.6)(2.6^{3/2}-1.8^{3/2})=5.92$ nm\,eV$^{1/2}$. The prefactor is $6.148/\sqrt{1.8}=4.58$ nm$^{-1}$eV$^{-1/2}$, the exponent is $-27.15$, and $k=1.62$ s$^{-1}$. The trap starts at its zero-field balance, $4.4\times10^{-4}$, and has $p\simeq1$ during the write. Thus $f=1-(1-4.4\times10^{-4})e^{-1.62}=0.80$.

At 1 nm the trap level crosses the Fermi level and $f=0.50$. At $0.5$ nm the balance is only $0.020$, so fast traps remain nearly empty. At 2 nm $f$ exceeds $0.999$; at 5 nm it is $0.0013$ because capture is too slow. The written layer has an energetic edge at 1 nm and a kinetic edge near $4.07$ nm, where $k$ times 1 s equals one.

\subsection{Written charge and its loss}

Trapezoidal integration of $Nf$ over 6001 depths gives $1.57\times10^{12}$ electrons/cm$^2$. By Gauss's law, at flat band a charge sheet at $x$ produces a field only between itself and the gate, so
\begin{equation}
\Delta V=\frac{qN}{\varepsilon}\int_0^Xxf\,dx=36.5\ \mathrm{mV},
\end{equation}
where $\varepsilon$ is the oxide permittivity. The shift is positive because the trapped charge is negative.

The field is then removed. The density falls to $9.0\times10^{11}$ cm$^{-2}$ after 1 $\mu$s, $3.4\times10^{11}$ after 1 ms and $4.5\times10^9$ after 1 s, of which $1.6\times10^9$ is the zero-field balance population $NpX$ of the modelled band and not written charge. Half is lost in $4.2\ \mu$s. This time can be read from (\ref{log}). The written charge equals a full layer of thickness $1.57\times10^{12}/(5\times10^{18})$ cm $=3.14$ nm starting at 1 nm; its midpoint is at $2.57$ nm. Setting $L=2.57$ nm gives $\ln(k_0t)=15.2$ and $t\simeq4\ \mu$s.

The short half-life comes mainly from traps that also fill quickly. A fairer comparison is made at one depth. At the kinetic edge the zero-field rate is 14 s$^{-1}$, against 1 s$^{-1}$ during the write, because the write field raises the barrier between gate and trap. In this model charge there leaves faster than it entered. The ordering is a consequence of elastic exchange and need not hold once the lattice relaxes, as discussed below.

The hold was followed to $10^4$ s with 171 logarithmically spaced output times. A bounded explicit Euler calculation with one fixed step for all traps would need $h\le10^{-12}$ s and $10^{16}$ steps; the Crank--Nicolson limit is $2\times10^{-12}$ s. Backward Euler on the same 171 times differs in density by at most $0.29\%$ of the written density. That small figure belongs to this grid and to a sum over depths, not to single traps.

\subsection{Beside a real gate stack}

The mass, trap depth and permittivity are in the usual range for HfO$_2$, while trap densities vary widely with processing. The main assumption that real oxide traps break is elastic exchange: the lattice relaxes around a captured electron. For two equal parabolas with reorganisation energy $\lambda$ and aligned minima, the crossing lies $\lambda/4$ above them. With a rough $\lambda=1$ eV, multiplying all rates by $e^{-\lambda/(4k_BT)}=6.3\times10^{-5}$ lowers the written density to $9.0\times10^{11}$ cm$^{-2}$, a change of $-42\%$. The loss slows far more. The written layer is then $1.81$ nm thick with its midpoint at $1.90$ nm, and (\ref{log}), with $k_0$ multiplied by the same factor, gives a half-loss time near 1 ms instead of 4 $\mu$s. Both numbers belong to the single factor and are not predictions, since the barrier also depends on $\Delta$. For capture from the Fermi level it is $(\lambda+\Delta)^2/(4\lambda)$, only $0.09$ eV at $\Delta=-0.4$ eV, so the single factor overstates the drop in written density. Even the sign of the change is open: an electron captured from the Fermi level tunnels at that energy, and at 4 nm its barrier integral is $(2/0.6)(2.0^{3/2}-1.2^{3/2})=5.05$ instead of $5.92$ nm\,eV$^{1/2}$, a transmission about 56 times larger. Relaxation can also reverse the comparison made at the kinetic edge. There the capture barrier at $\Delta\simeq-0.6$ eV is $0.04$ eV, while the zero-field emission barrier $(\lambda-\Delta)^2/(4\lambda)$ at $\Delta=0.2$ eV is $0.16$ eV. This favours entry by a factor of about 100, more than the factor of 14 found above. The half-loss time also depends on which metal states receive the electron, and can differ from this estimate by more than a factor of ten.

The rough inputs matter as much: a tunnelling mass of $0.10\,m_0$ or $0.30\,m_0$ changes the written density by $+49\%$ or $-23\%$, and a tenfold larger $k_0$ by $+10\%$. The following corrections to the written density are smaller. The trapped charge produces $0.14$ MV/cm; subtracting all of it from the write field changes the density by $-1.7\%$. Entered in $P$ alone, two spin states change it by $+2.9\%$ and operation at 358 K by $+0.1\%$. Two spin states also double the capture rate into an empty trap where $P\simeq1$. At the kinetic edge $\ln k$ falls by $7.4$ per nm, so the edge moves outwards by $\ln2/7.4=0.09$ nm, which adds about another $3\%$. Field escape from a trap through its triangular barrier has a rate near $10^{-4}$ s$^{-1}$, counting only tunnelling at the trap level; thermal assistance can raise it several-fold. For a capture cross-section of $10^{-14}$ cm$^2$, capture from electrons injected over the whole write is slower than about $4\times10^{-3}$ s$^{-1}$. This generous bound takes $10^{23}$ metal electrons/cm$^3$ at $10^8$ cm/s and gives all of them the transmission at the Fermi level. Most lie well below that level and tunnel far less, so the actual rate is much lower. Both are small for the total charge in 1 s. Electrons injected at the Fermi level enter the conduction band only 10 nm from the gate, beyond the modelled band. If the traps extend through the film, capture there would add about 8\% to $\Delta V$, which weights charge by its depth, even at this upper bound, and in fact adds far less. Within the band, direct capture is slower than field escape beyond about 5.3 nm, or somewhat nearer the gate if escape is thermally assisted. The slowest rates therefore exercise the algorithm more than they describe the film. The write field is half of a rough 4 MV/cm breakdown field.

\section{Failure modes}

\textbf{Lost first filling.} The algebraically equal form $p+(f-p)e^{-kh}$ is poor for slow traps. With $f=0$, $p=1$ and $kh=10^{-18}$, the exponential rounds to one and the result is zero. The increment form with expm1 returns $10^{-18}$.

\textbf{Lost small remainder.} With $f=1$, $c=10^{-20}$ s$^{-1}$, $e=1$ s$^{-1}$ and $h=100$ s, the true result is $10^{-20}$, but (\ref{update}) returns zero. The absolute error is harmless for the total charge; the relative error is complete.

\textbf{Stalled full traps.} With $f=1$, $c=0$ and $kh=10^{-17}$, the decrement is below the spacing of numbers near one, and $f$ stays at one however often the step is repeated. While the rates are constant, the cure is to step from the start of the interval with the whole elapsed time. Otherwise one can store the empty probability $1-f$, which obeys the same update with $c$ and $e$ exchanged.

\textbf{Invalid rates.} A negative rate, an overflowing sum or an initial value outside $[0,1]$ breaks the premises of the proof. These should stop the calculation. Clipping the result would hide the fault.
